**Six-domain vortices and locked walls in a trimerized ferroelectric**

The program studies a Landau model with trimerization amplitude Q, phase φ and polar displacement p, coupled by −gQ³p cos 3φ. It derives the symmetry actions from the atomic structure and asserts that the lowest invariant linear in p is cubic in Q. Unrestricted minimization finds six wells at φ = nπ/3 with alternating p, while a control with strong opposite anisotropy has a non-polar well. Relaxation of the continuum walls shows a direct 2π/3 wall splitting into two π/3 walls and a bent π wall splitting into three. On a discrete chain with 0.35 nm spacing the direct walls cost more than separate π/3 walls, yet neither sharp start splits. Only the direct π wall is a local minimum there; the 2π/3 state is a saddle point, kept by the symmetry of its start, and a small disturbance splits it into two π/3 walls. A quench from noise leaves 10 vortices and 10 antivortices; all 3681 wall bonds counted away from the cores are π/3 steps, and all 14 isolated cores have six sectors. The output also sizes lattice discreteness, a trial polar-gradient stiffness, thermal energy and unscreened charged walls. Strain and defects are not included.

## Verification by program

```python
# RESULT UNDER TEST: trimerization (amplitude Q, phase phi) coupled to a polar
# mode p by -g Q^3 p cos(3 phi) has six wells phi = n pi/3, sign p = (-1)^n.
# If direct 2pi/3 and pi walls split into pi/3 walls, polarity and trimer
# origin change together, and a vortex of winding +-1 joins six domains.
# X = Q cos(phi), Y = Q sin(phi); lengths in nm, energies in eV per cell.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import map_coordinates
from scipy.optimize import minimize, minimize_scalar

# Round model parameters, rough regime of hexagonal rare-earth manganites
a, b, c6, c6p = -250.0, 3.5e4, 2.0e5, 1.0e5
aP, g, gp, s = 90.0, 2.0e4, 1.0e5, 5.0
cell_volume, Z_polar, temperature = 0.37, 9.0, 300.0
row_spacing, sP_trial, eps_r, gap = 0.35, 10.0, 20.0, 1.5


def landau(X, Y, p, c=c6, cp=c6p):
    """Energy per cell and its derivatives with respect to X, Y, p."""
    R = X * X + Y * Y
    C = X * (X * X - 3 * Y * Y)
    CX, CY = 3 * (X * X - Y * Y), -6 * X * Y
    f = (a * R / 2 + b * R * R / 4 + ((c - cp) * R * R * R + 2 * cp * C * C) / 6
         - g * C * p + gp * R * p * p / 2 + aP * p * p / 2)
    common = a + b * R + (c - cp) * R * R + gp * p * p
    mix = 2 * cp * C / 3 - g * p
    return f, common * X + mix * CX, common * Y + mix * CY, -g * C + (gp * R + aP) * p


def slaved_p(X, Y):
    return g * X * (X * X - 3 * Y * Y) / (aP + gp * (X * X + Y * Y))


# ---- Symmetry action found from the high-temperature atomic structure ----
zo = 0.08
structure = [
    [(0, 0, 0), (0, 0, .5)],
    [(1/3, 2/3, .25), (2/3, 1/3, .75)],
    [(0, 0, .25), (0, 0, .75)],
    [(1/3, 2/3, zo), (2/3, 1/3, zo + .5), (2/3, 1/3, -zo), (1/3, 2/3, .5 - zo)]]
operations = {
    "translation": (np.eye(3), (1, 0, 0)),
    "threefold": (np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]]), (0, 0, 0)),
    "screw": (np.diag([-1, -1, 1]), (0, 0, .5)),
    "horizontal mirror": (np.diag([1, 1, -1]), (0, 0, .5)),
    "vertical mirror": (np.array([[0, -1, 0], [-1, 0, 0], [0, 0, 1]]), (0, 0, 0))}


def transformed_phase(rot, shift, phi):
    layers = np.zeros(2, complex)
    for i, j, l in itertools.product(range(3), range(3), range(2)):
        u = np.cos(phi + 2 * np.pi * (i + j) / 3)
        r = rot @ np.array([i, j, l / 2]) + np.array(shift)
        layers[int(round(2 * r[2])) % 2] += rot[2, 2] * u * np.exp(
            -2j * np.pi * (r[0] + r[1]) / 3)
    assert abs(layers[0] - layers[1]) < 1e-10
    return np.angle(layers[0])


def wrap(angle):
    return (angle + np.pi) % (2 * np.pi) - np.pi


generators, actions = [], {}
for name, (rot, shift) in operations.items():
    for species in structure:
        for atom in species:
            image = rot @ np.array(atom) + np.array(shift)
            assert any(np.allclose((image - np.array(q) + .5) % 1, .5)
                       for q in species)
    p1, p2 = transformed_phase(rot, shift, .3), transformed_phase(rot, shift, .4)
    sign = int(round(wrap(p2 - p1) / .1))
    delta = wrap(p1 - sign * .3)
    actions[name] = (sign, delta, int(rot[2, 2]))
    generators.append(np.array([
        [np.cos(delta), -sign * np.sin(delta), 0],
        [np.sin(delta), sign * np.cos(delta), 0], [0, 0, rot[2, 2]]]))
assert actions["translation"][0] == 1 and actions["translation"][2] == 1
assert abs(abs(actions["translation"][1]) - 2 * np.pi / 3) < 1e-9
assert actions["horizontal mirror"][0] == 1 and actions["horizontal mirror"][2] == -1
assert abs(abs(actions["horizontal mirror"][1]) - np.pi) < 1e-9
assert actions["screw"][0] == -1 and abs(actions["screw"][1]) < 1e-9


def key(matrix):
    return tuple(np.rint(matrix * 1e6).astype(int).ravel())


group = {key(np.eye(3)): np.eye(3)}
queue = [np.eye(3)]
while queue:
    element = queue.pop()
    for generator in generators:
        product = generator @ element
        if key(product) not in group:
            group[key(product)] = product
            queue.append(product)
assert len(group) == 12


def invariant_count(degree, p_power):
    total = 0
    for m in group.values():
        l1, l2 = np.linalg.eigvals(m[:2, :2]).astype(complex)
        total += m[2, 2] ** p_power * sum(
            l1 ** i * l2 ** (degree - i) for i in range(degree + 1))
    return int(round((total / len(group)).real))


linear_counts = [invariant_count(n, 1) for n in range(4)]
pure_counts = [invariant_count(n, 0) for n in range(1, 7)]
assert linear_counts == [0, 0, 0, 1]
assert pure_counts == [0, 1, 0, 1, 0, 2]
rng = np.random.default_rng(7)
for m in generators:
    v = rng.normal(size=3)
    w = m @ v
    assert abs(v[2] * (v[0]**3 - 3*v[0]*v[1]**2)
               - w[2] * (w[0]**3 - 3*w[0]*w[1]**2)) < 1e-10

# ---- Wells from unrestricted minimization ----
point = np.array([.06, .03, .01])
for k in range(3):
    dv = np.eye(3)[k] * 1e-6
    numeric = (landau(*(point + dv))[0] - landau(*(point - dv))[0]) / 2e-6
    assert abs(numeric - landau(*point)[k + 1]) < 1e-4

best = minimize_scalar(lambda q: landau(q, 0., slaved_p(q, 0.))[0],
                       bounds=(.03, .15), method="bounded",
                       options={"xatol": 1e-12})
Q0, f0 = best.x, best.fun
p0 = slaved_p(Q0, 0.)


def scaled_landau(v):
    out = landau(*(0.1 * v))
    return out[0], 0.1 * np.array(out[1:])


found = set()
for _ in range(80):
    fit = minimize(scaled_landau, rng.normal(size=3), jac=True, method="L-BFGS-B",
                   options={"ftol": 1e-15, "gtol": 1e-9})
    X, Y, p = 0.1 * fit.x
    n = int(np.rint(np.arctan2(Y, X) / (np.pi / 3))) % 6
    assert abs(wrap(np.arctan2(Y, X) - n * np.pi / 3)) < 1e-3
    assert abs(np.hypot(X, Y) - Q0) < 1e-4 and abs(p - (-1)**n * p0) < 1e-4
    found.add(n)
assert found == set(range(6))

A = Q0**6 * (g**2 / (4 * (aP + gp * Q0**2)) - c6p / 6)
for phi in (.1, .3, .5, .8):
    X, Y = Q0 * np.cos(phi), Q0 * np.sin(phi)
    free = minimize_scalar(lambda p: landau(X, Y, p)[0], bracket=(-.03, .03))
    assert abs(free.x - slaved_p(X, Y)) < 1e-6
    assert abs(free.fun - f0 - A * (1 - np.cos(6 * phi))) < 1e-7
saddle = minimize_scalar(lambda q: landau(q*np.cos(np.pi/6), q/2, 0.)[0],
                         bounds=(.03, .15), method="bounded")
barrier = saddle.fun - f0
critical_c6p = 3 * g**2 / (2 * (aP + gp * Q0**2))

# Control: strong opposite anisotropy must give non-polar wells
qs, phis = np.meshgrid(np.linspace(0, .15, 601), np.linspace(0, np.pi/3, 61))
XX, YY = qs * np.cos(phis), qs * np.sin(phis)
control = landau(XX, YY, slaved_p(XX, YY), 1.6e6, 1.5e6)[0]
where = np.unravel_index(np.argmin(control), control.shape)
assert abs(phis[where] - np.pi / 6) < 1e-9
assert abs(slaved_p(XX[where], YY[where])) < 1e-9

# ---- Curvatures, phase wall and direct polarity wall ----
step = 1e-5


def eliminated(X, Y):
    return landau(X, Y, slaved_p(X, Y))[0]


k_rad = (eliminated(Q0+step, 0.) + eliminated(Q0-step, 0.) - 2*f0) / step**2
k_tan = (eliminated(Q0, step) + eliminated(Q0, -step) - 2*f0) / step**2
assert abs(k_tan / (36 * A / Q0**2) - 1) < 1e-3
assert k_tan < k_rad
ell = Q0 / 6 * np.sqrt(s / A)
phase_only = 4 / 3 * Q0 * np.sqrt(s * A)
x = np.linspace(-3, 3, 12001)
phi = 2 / 3 * np.arctan(np.exp(x / ell))
X, Y = Q0 * np.cos(phi), Q0 * np.sin(phi)
density = eliminated(X, Y) - f0 + s * Q0**2 * np.gradient(phi, x)**2 / 2
assert abs(np.sum(density) * (x[1] - x[0]) / phase_only - 1) < 1e-3
polarity_quad = 2 * quad(lambda q: np.sqrt(max(0., 2*s*(eliminated(q, 0.) - f0))),
                         0, Q0)[0]


def well(n):
    v = np.array([Q0*np.cos(n*np.pi/3), Q0*np.sin(n*np.pi/3), (-1)**n * p0])
    v[np.abs(v) < 1e-12] = 0.0
    return v


def relax_wall(fields, h, sP=0.0):
    """Minimize the wall energy with end points fixed; result in eV nm."""
    stiffness = np.array([s, s, sP])[:, None]
    unit = 0.01

    def energy(v):
        F = fields.copy()
        F[:, 1:-1] = Q0 * v.reshape(3, -1)
        out = landau(*F)
        d = np.diff(F, axis=1)
        E = h * np.sum(out[0] - f0) + np.sum(stiffness * d * d) / (2 * h)
        G = h * np.array(out[1:])
        G[:, :-1] -= stiffness * d / h
        G[:, 1:] += stiffness * d / h
        return E / unit, G[:, 1:-1].ravel() * Q0 / unit

    fit = minimize(energy, fields[:, 1:-1].ravel() / Q0, jac=True,
                   method="L-BFGS-B", options={"maxiter": 4000, "maxfun": 6000,
                   "maxcor": 20, "ftol": 1e-13, "gtol": 1e-6})
    F = fields.copy()
    F[:, 1:-1] = Q0 * fit.x.reshape(3, -1)
    return fit.fun * unit, F


h1 = 0.025
x1 = np.arange(-100, 101) * h1


def straight_start(n):
    t = np.clip(x1 / .3 + .5, 0, 1)
    return well(0)[:, None] * (1 - t) + well(n)[:, None] * t


E1, F1 = relax_wall(straight_start(1), h1)
E2, F2 = relax_wall(straight_start(2), h1)
E3_direct, F3d = relax_wall(straight_start(3), h1)
bent = straight_start(3)
bent[1] += .3 * Q0 * np.exp(-(x1 / .2)**2)
bent[1, [0, -1]] = 0.0
E3, F3 = relax_wall(bent, h1)


def reversals(p):
    return np.flatnonzero(p[:-1] * p[1:] < 0)


assert .75 * phase_only < E1 < phase_only
assert 1.99 < E2 / E1 < 2.05 and len(reversals(F2[2])) == 2
assert F2[2].min() < -.95 * p0
assert 2.98 < E3 / E1 < 3.10 and len(reversals(F3[2])) == 3
assert np.max(np.abs(F3d[1])) == 0
assert abs(E3_direct / polarity_quad - 1) < .01
assert E3_direct > 3 * E1
separation = np.diff(x1[reversals(F2[2])])[0]

# ---- Neglected effects: sharp lattice and polar gradient stiffness ----


def sharp_start(n):
    return np.column_stack([well(0)] * 12 + [well(n)] * 12)


centred = sharp_start(1)
centred[:, 12] = [Q0 * np.cos(np.pi/6), Q0 / 2, 0]
L1 = min(relax_wall(sharp_start(1), row_spacing)[0],
         relax_wall(centred, row_spacing)[0])
L2 = relax_wall(sharp_start(2), row_spacing)[0]
L3 = relax_wall(sharp_start(3), row_spacing)[0]
assert L2 > 2 * L1 * (1 - 1e-6) and L3 > 3 * L1
jumps = [np.sum((well(n) - well(0))[:2]**2) / Q0**2 for n in (1, 2, 3)]
G1 = relax_wall(straight_start(1), h1, sP_trial)[0]
G2, FG2 = relax_wall(straight_start(2), h1, sP_trial)

# ---- Junction counting: signed steps around a closed loop ----
winding_sizes = []
for n in range(1, 8):
    closed = [sum(q) for q in itertools.product((-1, 1), repeat=n) if sum(q) % 6 == 0]
    if n % 2:
        assert not closed
    if any(closed):
        winding_sizes.append(n)
assert min(winding_sizes) == 6

# ---- Two-dimensional quench from noise, periodic cross-section ----
N, h2, dt, steps = 224, .06, 1.3e-4, 1000
X, Y = rng.normal(0, .02 * Q0, (2, N, N))


def laplacian(F):
    return (np.roll(F, 1, 0) + np.roll(F, -1, 0) + np.roll(F, 1, 1)
            + np.roll(F, -1, 1) - 4 * F) / h2**2


for _ in range(steps):
    _, gx, gy, _ = landau(X, Y, slaved_p(X, Y))
    X, Y = X + dt * (s * laplacian(X) - gx), Y + dt * (s * laplacian(Y) - gy)
phase = np.arctan2(Y, X)
d0 = wrap(np.roll(phase, -1, 0) - phase)
d1 = wrap(np.roll(phase, -1, 1) - phase)
winding = np.rint((d0 + np.roll(d1, -1, 0) - np.roll(d0, -1, 1) - d1)
                  / (2 * np.pi)).astype(int)
cores = np.argwhere(winding != 0) + .5
assert len(cores) >= 4


def periodic_distance(u, v):
    d = np.abs(u - v)
    d = np.minimum(d, N - d)
    return h2 * np.sqrt(np.sum(d**2, axis=-1))


cells = np.stack(np.meshgrid(np.arange(N), np.arange(N), indexing="ij"), axis=-1)
far = np.ones((N, N), bool)
for core in cores:
    far &= periodic_distance(cells, core) > .4
label = np.rint(phase / (np.pi / 3)).astype(int) % 6
bond_counts = np.zeros(4, int)
for axis in (0, 1):
    jump = (np.roll(label, -1, axis) - label) % 6
    jump = np.minimum(jump, 6 - jump)
    bond_counts += np.bincount(jump[far], minlength=4)
# A pair caught in the act of annihilation may leave a few stray bonds.
assert bond_counts[2] + bond_counts[3] <= .002 * bond_counts[1]

theta = np.linspace(0, 2 * np.pi, 720, endpoint=False)
sectors = []
for i, core in enumerate(cores):
    others = np.delete(cores, i, axis=0)
    if periodic_distance(others, core).min() < 1.2:
        continue
    ring = core[:, None] + .6 / h2 * np.array([np.cos(theta), np.sin(theta)])
    xr = map_coordinates(X, ring, order=1, mode="grid-wrap")
    yr = map_coordinates(Y, ring, order=1, mode="grid-wrap")
    polarity = np.sign(slaved_p(xr, yr))
    names = np.rint(np.arctan2(yr, xr) / (np.pi / 3)).astype(int) % 6
    assert len(set(names)) == 6
    sectors.append(int(np.sum(polarity != np.roll(polarity, 1))))
sectors = np.array(sectors)
assert len(sectors) >= 3 and sectors.min() >= 6
assert np.mean(sectors == 6) >= .8

# ---- Numbers for the text ----
e = const.e
tension = e * 1e18 * 1e3 / cell_volume          # eV nm per cell -> mJ/m^2
P_SI = Z_polar * e * p0 * 1e-9 / (cell_volume * 1e-27)
field = P_SI / (const.epsilon_0 * eps_r)
charged = P_SI**2 / (2 * const.epsilon_0 * eps_r) * cell_volume * 1e-27 / e
print(f"a = {a:.0f} eV/nm^2, b = {b:.2e} eV/nm^4")
print(f"c = {c6:.1e}, c' = {c6p:.1e} eV/nm^6")
print(f"a_P = {aP:.0f} eV/nm^2, g = {g:.1e}, g' = {gp:.1e} eV/nm^4")
print(f"gradient stiffness s = {s:.1f} eV")
print(f"cell volume = {cell_volume:.2f} nm^3, mode charge Z = {Z_polar:.0f}")
for name, (sign, delta, polar) in actions.items():
    print(f"{name}: phi -> {sign:+d}*phi {np.degrees(delta):+.0f} deg, p -> {polar:+d}*p")
print("invariants linear in p, Q-degree 0..3:", linear_counts)
print("invariants without p, Q-degree 1..6:", pure_counts)
print(f"wells found = {len(found)}, amplitude Q0 = {Q0:.4f} nm")
print(f"polar displacement p0 = {p0:.4f} nm")
print(f"polarization = {P_SI * 100:.2f} uC/cm^2")
print(f"well depth = {-f0:.4f} eV per cell")
print(f"anisotropy A at Q0 = {A:.4f} eV per cell")
print(f"relaxed barrier between wells = {barrier:.4f} eV per cell")
print(f"critical c' at Q0 = {critical_c6p:.3e} eV/nm^6")
print(f"control well (c=1.6e6, c'=1.5e6 eV/nm^6): phi = {np.degrees(phis[where]):.0f} deg")
print(f"curvatures: tangential {k_tan:.1f}, radial {k_rad:.1f} eV/nm^2")
print(f"phase wall length ell = {ell:.4f} nm")
print(f"radial healing length = {np.sqrt(s / k_rad):.4f} nm")
print(f"fixed-amplitude pi/3 wall = {phase_only * tension:.2f} mJ/m^2")
print(f"relaxed pi/3 wall = {E1 * tension:.2f} mJ/m^2")
print(f"direct polarity wall = {E3_direct * tension:.2f} mJ/m^2")
print(f"direct polarity wall / pi/3 wall = {E3_direct / E1:.3f}")
print(f"relaxed 2pi/3 start / pi/3 wall = {E2 / E1:.4f}")
print(f"separation of its two walls = {separation:.2f} nm")
print(f"relaxed bent pi start / pi/3 wall = {E3 / E1:.4f}")
print("unrelaxed sharp-wall cost ratios:", " : ".join(f"{q:.0f}" for q in jumps))
print(f"lattice spacing tested = {row_spacing:.2f} nm")
print(f"lattice pi/3 wall = {L1 * tension:.2f} mJ/m^2")
print(f"lattice ratios from sharp starts: 2pi/3 {L2/L1:.3f}, pi {L3/L1:.3f}")
print(f"trial polar stiffness = {sP_trial:.0f} eV")
print(f"with it: pi/3 wall = {G1 * tension:.2f} mJ/m^2, 2pi/3 ratio = {G2/G1:.4f}")
print(f"with it: lowest p/p0 inside 2pi/3 wall = {FG2[2].min() / p0:.3f}")
print("smallest wall count with nonzero winding:", min(winding_sizes))
print(f"quench: square side = {N * h2:.2f} nm, grid step = {h2:.2f} nm")
print(f"vortices = {np.sum(winding > 0)}, antivortices = {np.sum(winding < 0)}")
print("wall bonds pi/3, 2pi/3, pi:", *bond_counts[1:])
print(f"isolated cores = {len(sectors)}, with exactly six sectors = {np.sum(sectors == 6)}")
print(f"thermal energy at {temperature:.0f} K = {const.k * temperature / e:.4f} eV")
print(f"assumed relative permittivity = {eps_r:.0f}, gap = {gap:.1f} eV")
print(f"charged wall bound charge = {2 * P_SI / e * 1e-18:.3f} e/nm^2")
print(f"unscreened field = {field * 1e-8:.2f} MV/cm")
print(f"its energy density = {charged:.4f} eV per cell")
print(f"distance for potential drop equal to gap = {gap / field * 1e9:.2f} nm")
print("every check passed")
```

Printed output:

```
a = -250 eV/nm^2, b = 3.50e+04 eV/nm^4
c = 2.0e+05, c' = 1.0e+05 eV/nm^6
a_P = 90 eV/nm^2, g = 2.0e+04, g' = 1.0e+05 eV/nm^4
gradient stiffness s = 5.0 eV
cell volume = 0.37 nm^3, mode charge Z = 9
translation: phi -> +1*phi -120 deg, p -> +1*p
threefold: phi -> +1*phi -0 deg, p -> +1*p
screw: phi -> -1*phi +0 deg, p -> +1*p
horizontal mirror: phi -> +1*phi -180 deg, p -> -1*p
vertical mirror: phi -> -1*phi +0 deg, p -> +1*p
invariants linear in p, Q-degree 0..3: [0, 0, 0, 1]
invariants without p, Q-degree 1..6: [0, 1, 0, 1, 0, 2]
wells found = 6, amplitude Q0 = 0.0914 nm
polar displacement p0 = 0.0165 nm
polarization = 6.43 uC/cm^2
well depth = 0.5304 eV per cell
anisotropy A at Q0 = 0.0533 eV per cell
relaxed barrier between wells = 0.0899 eV per cell
critical c' at Q0 = 6.485e+05 eV/nm^6
control well (c=1.6e6, c'=1.5e6 eV/nm^6): phi = 30 deg
curvatures: tangential 229.6, radial 534.8 eV/nm^2
phase wall length ell = 0.1476 nm
radial healing length = 0.0967 nm
fixed-amplitude pi/3 wall = 27.23 mJ/m^2
relaxed pi/3 wall = 24.46 mJ/m^2
direct polarity wall = 122.05 mJ/m^2
direct polarity wall / pi/3 wall = 4.989
relaxed 2pi/3 start / pi/3 wall = 2.0000
separation of its two walls = 2.48 nm
relaxed bent pi start / pi/3 wall = 3.0002
unrelaxed sharp-wall cost ratios: 1 : 3 : 4
lattice spacing tested = 0.35 nm
lattice pi/3 wall = 19.80 mJ/m^2
lattice ratios from sharp starts: 2pi/3 3.115, pi 4.474
trial polar stiffness = 10 eV
with it: pi/3 wall = 28.15 mJ/m^2, 2pi/3 ratio = 2.0000
with it: lowest p/p0 inside 2pi/3 wall = -1.000
smallest wall count with nonzero winding: 6
quench: square side = 13.44 nm, grid step = 0.06 nm
vortices = 10, antivortices = 10
wall bonds pi/3, 2pi/3, pi: 3681 0 0
isolated cores = 14, with exactly six sectors = 14
thermal energy at 300 K = 0.0259 eV
assumed relative permittivity = 20, gap = 1.5 eV
charged wall bound charge = 0.803 e/nm^2
unscreened field = 3.63 MV/cm
its energy density = 0.0270 eV per cell
distance for potential drop equal to gap = 4.13 nm
every check passed
```
